# Coverage-Dependent Surface Diffusivity from a Spreading Step by Matano Analysis: test program

```python
# Result under test: a coverage step that spreads by theta_t = (D(theta) theta_x)_x
# gives back its chemical diffusivity from one profile at time t,
#   D = A / (2 t |theta_x|),  A = integral of (x - x_M) d(theta) from the low plateau,
# where the Matano plane x_M makes that integral vanish over the whole step.
# theta: coverage (fraction of sites), x: position (nm), D: nm^2/s, energies: eV.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_ivp, quad, trapezoid, cumulative_trapezoid
from scipy.signal import savgol_filter
from scipy.special import erfc

k_eV = constants.k / constants.e
NM2_TO_CM2 = 1e-14

# Rough values for hydrogen on Si(111)-7x7; barrier_drop is a chosen model law
temperature = 600.0
anneal = 3600.0
prefactor = 1e-3 / NM2_TO_CM2
barrier = 1.5
barrier_drop = 0.10
des_prefactor, des_barrier = 1e15, 2.4
high, low = 0.90, 0.10
origin_shift = 37.0
edge_sigma = 3.0
kT = k_eV * temperature


def diffusivity(theta, temp=temperature):
    return prefactor * np.exp(-(barrier - barrier_drop * theta) / (k_eV * temp))


def desorption_constant(temp):
    return des_prefactor * np.exp(-des_barrier / (k_eV * temp))


# Finite-volume grid; the initial step lies on the cell face at x = 0
cell = 0.5
x = (np.arange(800) - 399.5) * cell
x_lab = x + origin_shift


def spread(theta_start, loss=0.0):
    """Profiles at anneal/4 and anneal; loss is the second-order desorption constant."""
    def rate(time, theta):
        potential = diffusivity(theta) * kT / barrier_drop  # integral of D over theta
        flux = np.zeros(len(theta) + 1)
        flux[1:-1] = -np.diff(potential) / cell
        return -np.diff(flux) / cell - loss * theta**2
    run = solve_ivp(rate, (0, anneal), theta_start, method="LSODA",
                    t_eval=[anneal / 4, anneal], rtol=1e-8, atol=1e-10,
                    lband=1, uband=1)
    assert run.success
    return run.y[:, 0], run.y[:, 1]


def matano(pos, theta, smooth, slope, time, n_end=1, plane=None):
    """Return Matano plane, area A and D at every position."""
    left, right = theta[:n_end].mean(), theta[-n_end:].mean()
    running = cumulative_trapezoid(theta - right, pos, initial=0)
    if plane is None:
        plane = pos[0] + running[-1] / (left - right)
    area = (pos - plane) * (smooth - right) + running[-1] - running
    with np.errstate(divide="ignore", invalid="ignore"):
        return plane, area, -area / (2 * time * slope)


def at_coverage(theta, values, wanted):
    """Interpolate values at given coverages, leaving out the flat plateaus."""
    part = (theta - theta[-1]) / (theta[0] - theta[-1])
    keep = (part > 0.005) & (part < 0.995)
    return np.interp(wanted, theta[keep][::-1], values[keep][::-1])


def recover(theta, time, wanted, plane=None):
    result = matano(x_lab, theta, theta, np.gradient(theta, cell), time, plane=plane)
    return at_coverage(theta, result[2], wanted)


# Exact case: a straight profile, D from the formula, then the diffusion equation
X, T, C, Q, U = sp.symbols("X T C Q U", positive=True)
line = sp.Rational(1, 2) - X / (2 * C * sp.sqrt(T))
place = C * sp.sqrt(T) * (1 - 2 * Q)
D_line = -sp.diff(place, Q) / (2 * T) * sp.integrate(place.subs(Q, U), (U, 0, Q))
residual = sp.diff(line, T) - sp.diff(D_line.subs(Q, line) * sp.diff(line, X), X)
assert sp.simplify(residual) == 0
assert sp.simplify(D_line - C**2 * Q * (1 - Q)) == 0
assert sp.simplify(sp.integrate(place, (Q, 0, 1))) == 0

# Noise-free synthetic data
step = np.where(x < 0, high, low)
early, late = spread(step)
collapse = np.max(np.abs(np.interp(x / 2, x, early) - late))
assert collapse < 1e-3
many = np.linspace(0.12, 0.88, 77)
worst = 0.0
for profile, time in ((early, anneal / 4), (late, anneal)):
    error = np.max(np.abs(recover(profile, time, many) / diffusivity(many) - 1))
    worst = max(worst, error)
assert worst < 0.01

marks = np.array([0.2, 0.5, 0.8])
slope_late = np.gradient(late, cell)
plane, area, D_all = matano(x_lab, late, late, slope_late, anneal)
assert abs(plane - origin_shift) < 0.01
D_marks = at_coverage(late, D_all, marks)
half_plane = at_coverage(late, x_lab, 0.5 * (high + low))
assert abs(half_plane - plane) > 1.0
half_error = recover(late, anneal, marks, plane=half_plane) / D_marks - 1
assert abs(half_error[2]) > abs(half_error[0])
ends = at_coverage(late, x_lab, low + (high - low) * np.array([0.9, 0.1]))
width = ends[1] - ends[0]


# Slope-free check: variance of the gradient distribution
def gradient_variance(theta):
    faces = 0.5 * (x[1:] + x[:-1])
    weight = -np.diff(theta) / (theta[0] - theta[-1])
    return np.sum(weight * faces**2) - np.sum(weight * faces)**2


D_mean = quad(diffusivity, low, high)[0] / (high - low)
variance = gradient_variance(late)
assert abs(variance / (2 * D_mean * anneal) - 1) < 1e-3

# Neglected effect 1: initial edge of finite width
blurred = low + (high - low) * 0.5 * erfc(x / (np.sqrt(2) * edge_sigma))
blur_early, blur_late = spread(blurred)
assert abs(gradient_variance(blur_late) - variance - edge_sigma**2) < 0.05 * edge_sigma**2
clean_early = recover(early, anneal / 4, marks)
edge_late = recover(blur_late, anneal, marks) / D_marks - 1
edge_early = recover(blur_early, anneal / 4, marks) / clean_early - 1
edge_predicted = edge_sigma**2 / (2 * D_mean * anneal)
assert abs(edge_late[1] / edge_predicted - 1) < 0.25
assert 3 < edge_early[1] / edge_late[1] < 5

# Neglected effect 2: desorption during the anneal
k_des = desorption_constant(temperature)
des_early_profile, des_late_profile = spread(step, k_des)
des_late = recover(des_late_profile, anneal, marks) / D_marks - 1
des_early = recover(des_early_profile, anneal / 4, marks) / clean_early - 1
assert 3 < np.max(np.abs(des_late)) / np.max(np.abs(des_early)) < 5

# Counting noise: 19 dangling bonds per 7x7 cell on average, modelled as independent
# sites with equal occupation probability and the same number in every pixel
lattice = 0.543
surface_period = lattice / np.sqrt(2)
site_density = 19 / (49 * np.sqrt(3) / 2 * surface_period**2)
pixel, strip, window = 1.0, 2000.0, 17
sites = int(round(site_density * pixel * strip))
x_pix = x_lab.reshape(-1, 2).mean(axis=1)
theta_pix = late.reshape(-1, 2).mean(axis=1)
true_slope = (late[1::2] - late[::2]) / cell
spots = [int(np.argmin(np.abs(theta_pix - m))) for m in marks]


def local_fit(data):
    return (savgol_filter(data, window, 2),
            savgol_filter(data, window, 2, deriv=1, delta=pixel))


steepest = int(np.argmin(true_slope))
bias = local_fit(theta_pix)[1][steepest] - true_slope[steepest]
third = np.gradient(np.gradient(np.gradient(theta_pix, pixel), pixel), pixel)[steepest]
m = (window - 1) // 2
bias_formula = third * pixel**2 * (3 * m * m + 3 * m - 1) / 30
assert abs(bias / bias_formula - 1) < 0.15

rng = np.random.default_rng(12345)
ratios, planes, slopes = [], [], []
first = None
for draw in range(600):
    data = rng.binomial(sites, theta_pix) / sites
    smooth, slope = local_fit(data)
    found, _, D_noisy = matano(x_pix, data, smooth, slope, anneal, n_end=50)
    ratios.append(D_noisy[spots] / diffusivity(smooth[spots]))
    planes.append(found)
    slopes.append(slope[spots[1]])
    if first is None:
        first = (found, smooth[spots], D_noisy[spots])
ratios = np.array(ratios)
mean_ratio, scatter = ratios.mean(axis=0), ratios.std(axis=0)
sigma = np.sqrt(theta_pix[spots[1]] * (1 - theta_pix[spots[1]]) / sites)
slope_noise = sigma * np.sqrt(12 / (window * (window**2 - 1))) / pixel
assert abs(np.std(slopes) / slope_noise - 1) < 0.15
assert np.all(np.abs(mean_ratio - 1) < 0.08) and np.all(scatter < 0.15)
assert abs(np.mean(planes) - origin_shift) < 0.05

# Other limits of use
hot_error = diffusivity(0.5, temperature + 5) / diffusivity(0.5) - 1
terrace = lattice / np.sqrt(3) / np.tan(np.radians(0.1))
reach = [np.sqrt(diffusivity(0.5, T_) / desorption_constant(T_)) for T_ in (600.0, 850.0)]


def row(values, form):
    return ", ".join(format(v, form) for v in values)


print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV, anneal {anneal:.0f} s")
print(f"prefactor {prefactor * NM2_TO_CM2:.1e} cm^2/s, barrier {barrier:.2f} eV")
print(f"barrier drop, empty to full coverage: {barrier_drop:.2f} eV")
print(f"step coverages: {high:.2f} to {low:.2f}; true step at {origin_shift:.2f} nm")
print(f"grid cell {cell:.1f} nm, length {len(x) * cell:.0f} nm")
print(f"largest mismatch of profiles at t/4 and t in x/sqrt(t): {collapse:.1e}")
print(f"Matano plane: {plane:.4f} nm")
print(f"half-coverage plane: {half_plane:.3f} nm")
print(f"10-90 % profile width: {width:.1f} nm")
print("Rows below: coverages", row(marks, ".1f"))
print("x - x_M (nm):", row(at_coverage(late, x_lab, marks) - plane, ".3f"))
print("area A (nm):", row(at_coverage(late, area, marks), ".4f"))
print("|slope| (1/nm):", row(-at_coverage(late, slope_late, marks), ".6f"))
print("D recovered (nm^2/s):", row(D_marks, ".5f"))
print("D true (nm^2/s):", row(diffusivity(marks), ".5f"))
print("D recovered (cm^2/s):", row(D_marks * NM2_TO_CM2, ".3e"))
print("D error with half-coverage plane (%):", row(100 * half_error, ".2f"))
print(f"worst D error, coverage 0.12-0.88, both times: {100 * worst:.3f} %")
print(f"gradient variance {variance:.2f} nm^2; 2 D_mean t {2 * D_mean * anneal:.2f} nm^2")
print(f"D_mean over coverage: {D_mean:.5f} nm^2/s")
print(f"site density {site_density:.3f} 1/nm^2, strip {strip:.0f} nm, pixel {pixel:.0f} nm")
print(f"sites per pixel {sites}, coverage noise at 0.5: {sigma:.5f}")
print(f"fit window {window} pixels; noisy data sets {len(ratios)}")
print(f"slope noise: formula {slope_noise:.3e}, observed {np.std(slopes):.3e} 1/nm")
print(f"steepest slope {true_slope[steepest]:.5f} 1/nm at {theta_pix[steepest]:.3f} coverage")
print(f"slope bias there: formula {bias_formula:.3e}, observed {bias:.3e} 1/nm")
print(f"first noisy set: Matano plane {first[0]:.3f} nm")
print("first noisy set: fitted coverages", row(first[1], ".4f"))
print("first noisy set: D (nm^2/s)", row(first[2], ".5f"))
print("first noisy set: true D there (nm^2/s)", row(diffusivity(first[1]), ".5f"))
print(f"Matano plane, all sets: mean {np.mean(planes):.3f}, scatter {np.std(planes):.3f} nm")
print("mean D error, all sets (%):", row(100 * (mean_ratio - 1), ".2f"))
print("scatter of D, all sets (%):", row(100 * scatter, ".2f"))
print(f"initial edge, standard deviation: {edge_sigma:.1f} nm")
print("D error from edge at t (%):", row(100 * edge_late, ".2f"))
print("D error from edge at t/4 (%):", row(100 * edge_early, ".2f"))
print(f"edge error predicted at t: {100 * edge_predicted:.2f} %")
print(f"desorption: prefactor {des_prefactor:.0e} 1/s, barrier {des_barrier:.1f} eV")
print(f"desorption constant {k_des:.2e} 1/s")
print(f"high plateau after anneal with desorption: {des_late_profile[0]:.4f}")
print("D error from desorption at t (%):", row(100 * des_late, ".2f"))
print("D error from desorption at t/4 (%):", row(100 * des_early, ".2f"))
print(f"change of D at coverage 0.5 for +5 K: {100 * hot_error:.1f} %")
print(f"terrace width at 0.1 degree miscut: {terrace:.0f} nm")
print(f"7x7 cell edge: {7 * surface_period:.2f} nm")
print(f"sqrt(D/k_des) at 600 K: {reach[0]:.1f} nm, at 850 K: {reach[1]:.1f} nm")
print("PASS")
```

Printed output:

```
temperature 600 K, kT 0.05170 eV, anneal 3600 s
prefactor 1.0e-03 cm^2/s, barrier 1.50 eV
barrier drop, empty to full coverage: 0.10 eV
step coverages: 0.90 to 0.10; true step at 37.00 nm
grid cell 0.5 nm, length 400 nm
largest mismatch of profiles at t/4 and t in x/sqrt(t): 6.5e-05
Matano plane: 37.0000 nm
half-coverage plane: 40.867 nm
10-90 % profile width: 57.1 nm
Rows below: coverages 0.2, 0.5, 0.8
x - x_M (nm): 23.696, 3.867, -27.248
area A (nm): 3.0538, 7.0853, 4.3846
|slope| (1/nm): 0.011450, 0.014877, 0.005154
D recovered (nm^2/s): 0.03704, 0.06615, 0.11817
D true (nm^2/s): 0.03703, 0.06615, 0.11817
D recovered (cm^2/s): 3.704e-16, 6.615e-16, 1.182e-15
D error with half-coverage plane (%): -12.66, -21.83, -61.73
worst D error, coverage 0.12-0.88, both times: 0.113 %
gradient variance 525.24 nm^2; 2 D_mean t 525.24 nm^2
D_mean over coverage: 0.07295 nm^2/s
site density 3.037 1/nm^2, strip 2000 nm, pixel 1 nm
sites per pixel 6074, coverage noise at 0.5: 0.00642
fit window 17 pixels; noisy data sets 600
slope noise: formula 3.176e-04, observed 3.106e-04 1/nm
steepest slope -0.01631 1/nm at 0.380 coverage
slope bias there: formula 4.169e-04, observed 4.124e-04 1/nm
first noisy set: Matano plane 37.053 nm
first noisy set: fitted coverages 0.2022, 0.5046, 0.8009
first noisy set: D (nm^2/s) 0.03798, 0.06727, 0.12026
first noisy set: true D there (nm^2/s) 0.03719, 0.06674, 0.11837
Matano plane, all sets: mean 36.992, scatter 0.175 nm
mean D error, all sets (%): 2.27, 1.16, -0.50
scatter of D, all sets (%): 3.88, 2.63, 5.81
initial edge, standard deviation: 3.0 nm
D error from edge at t (%): 1.86, 1.76, 1.65
D error from edge at t/4 (%): 8.11, 7.15, 6.30
edge error predicted at t: 1.71 %
desorption: prefactor 1e+15 1/s, barrier 2.4 eV
desorption constant 6.93e-06 1/s
high plateau after anneal with desorption: 0.8802
D error from desorption at t (%): 0.07, 0.67, 1.53
D error from desorption at t/4 (%): 0.02, 0.16, 0.38
change of D at coverage 0.5 for +5 K: 26.1 %
terrace width at 0.1 degree miscut: 180 nm
7x7 cell edge: 2.69 nm
sqrt(D/k_des) at 600 K: 97.7 nm, at 850 K: 6.6 nm
PASS
```
